# Constraint counting and the isostatic mean coordination 2.4: a program that tests the result

```python
"""
Result under test: in a 3D network whose atoms all have coordination r >= 2,
bond lengths and bond angles give 5<r>/2 - 3 constraints per atom, which
equals the 3 freedoms per atom at mean coordination <r> = 2.4.
Symbols: N atoms, Nc counted constraints, A matrix of first derivatives of
all lengths and angle cosines, F = 3N - rank(A) zero-frequency modes
(6 are rigid motions), R = Nc - rank(A) redundant constraints,
n1 fraction of atoms with a single bond.
Positions are random, so that they are generic, except for the planar atom;
they are not real structures, whose symmetry can raise F and R.
"""
from itertools import combinations
import numpy as np
import mpmath as mp

rng = np.random.default_rng(7)
kept_min, dropped_max = [], []


def neighbours(n_atoms, bonds):
    table = [[] for _ in range(n_atoms)]
    for a, b in bonds:
        table[a].append(b)
        table[b].append(a)
    return table


def derivative_matrix(pos, bonds, free_centres=(), lengths=True):
    """Complex-step derivatives of bond lengths and of all angle cosines."""
    n_atoms = len(pos)
    free = set(free_centres)
    table = neighbours(n_atoms, bonds)
    triples = [(i, j, k) for i in range(n_atoms) if i not in free
               for j, k in combinations(table[i], 2)]
    tri = np.array(triples, dtype=int).reshape(-1, 3)
    bnd = np.array(bonds, dtype=int).reshape(-1, 2)

    def internal(x):
        d = x[bnd[:, 0]] - x[bnd[:, 1]]
        u = x[tri[:, 1]] - x[tri[:, 0]]
        v = x[tri[:, 2]] - x[tri[:, 0]]
        cosines = (u * v).sum(1) / np.sqrt((u * u).sum(1) * (v * v).sum(1))
        if not lengths:
            return cosines
        return np.concatenate([np.sqrt((d * d).sum(1)), cosines])

    step = 1e-30
    x = pos.astype(complex)
    columns = []
    for a in range(n_atoms):
        for c in range(3):
            saved = x[a, c]
            x[a, c] = saved + 1j * step
            columns.append(internal(x).imag / step)
            x[a, c] = saved
    return np.array(columns).T


def rank_of(matrix):
    if matrix.shape[0] == 0:
        return 0
    rows = matrix / np.linalg.norm(matrix, axis=1)[:, None]
    s = np.linalg.svd(rows, compute_uv=False)
    s = s / s[0]
    rank = int((s > 1e-11).sum())
    kept_min.append(s[rank - 1])
    dropped_max.append(max(s[rank], 1e-16) if rank < len(s) else 1e-16)
    assert kept_min[-1] > 1e3 * dropped_max[-1], "rank is not clear-cut"
    return rank


def analyse(n_atoms, bonds, free_centres=()):
    """Mean coordination, n1, counted Nc, and F and R from the rank."""
    free = set(free_centres)
    deg = [len(t) for t in neighbours(n_atoms, bonds)]
    counted = len(bonds) + sum(2 * r - 3 for i, r in enumerate(deg)
                               if r >= 2 and i not in free)
    pos = rng.normal(size=(n_atoms, 3))
    rank = rank_of(derivative_matrix(pos, bonds, free))
    return (float(np.mean(deg)), deg.count(1) / n_atoms, counted,
            3 * n_atoms - rank, counted - rank)


def show(label, n_atoms, result):
    mean, n1, counted, floppy, redundant = result
    print(f"{label}: N={n_atoms} <r>={mean:.4f} n1={n1:.4f} Nc={counted} "
          f"Nc/N={counted / n_atoms:.4f} F={floppy} R={redundant}")


def ring(n):
    return [(i, (i + 1) % n) for i in range(n)]


def bridged(n_bridges, length):
    """Six-ring plus bridges of twofold atoms; coordination at most four."""
    bonds, n = ring(6), 6
    for _ in range(n_bridges):
        deg = np.array([len(t) for t in neighbours(n, bonds)])
        a, b = rng.choice(np.flatnonzero(deg < 4), 2, replace=False)
        path = [int(a)] + list(range(n, n + length)) + [int(b)]
        bonds += list(zip(path[:-1], path[1:]))
        n += length
    return n, bonds


def add_ends(n, bonds, hosts):
    hosts = list(hosts)
    return n + len(hosts), bonds + [(h, n + i) for i, h in enumerate(hosts)]


def put_oxygen(n_si, links):
    """Replace each Si-Si link by Si-O-Si."""
    bonds = []
    for i, (a, b) in enumerate(links):
        bonds += [(a, n_si + i), (n_si + i, b)]
    return n_si + len(links), bonds


def random_links(n_si, coordination):
    """A ring plus a random pairing (3) or a second random ring (4)."""
    base = {frozenset(e) for e in ring(n_si)}
    while True:
        p = [int(i) for i in rng.permutation(n_si)]
        if coordination == 3:
            extra = [(p[i], p[i + 1]) for i in range(0, n_si, 2)]
        else:
            extra = [(p[i], p[(i + 1) % n_si]) for i in range(n_si)]
        if not any(frozenset(e) in base for e in extra):
            return ring(n_si) + extra


print("Counts are pure numbers; F includes 6 rigid motions")
# Independent angles at one atom, from the rank of all pair angles.
per_atom = {}
for r in range(1, 7):
    star = [(0, j) for j in range(1, r + 1)]
    pos = rng.normal(size=(r + 1, 3))
    angles = rank_of(derivative_matrix(pos, star, lengths=False))
    assert angles == (2 * r - 3 if r >= 2 else 0)
    per_atom[r] = r / 2 + angles
    print(f"One atom r={r}: all angles={r * (r - 1) // 2} "
          f"independent={angles} constraints per atom={per_atom[r]:.1f}")
phi = 2 * np.pi * np.arange(3) / 3
flat = np.vstack([np.zeros(3), np.c_[np.cos(phi), np.sin(phi), 0 * phi]])
flat_rank = rank_of(derivative_matrix(flat, [(0, 1), (0, 2), (0, 3)],
                                      lengths=False))
assert flat_rank == 2
print(f"Planar threefold atom: independent angles={flat_rank}")

# Mixtures with twofold atoms that reach three constraints per atom.
for r in (3, 4, 6):
    x = (3 - per_atom[2]) / (per_atom[r] - per_atom[2])
    balance = 2 * (1 - x) + r * x
    assert abs(balance - 2.4) < 1e-12
    print(f"Mixture of r=2 and r={r}: fraction of r={r} is {x:.4f}, "
          f"balance at <r>={balance:.4f}")

for n in range(3, 10):
    res = analyse(n, ring(n))
    assert res[3] == 6 + max(0, n - 6) and res[4] == max(0, 6 - n)
    print(f"Ring n={n}: Nc={res[2]} F={res[3]} R={res[4]}")

# Zero modes from the energy itself, unequal masses and force constants.
mp.mp.dps = 60
n8 = 8
x0 = [mp.mpf(float(v)) for v in rng.normal(size=3 * n8)]
k_len = [mp.mpf(float(v)) for v in rng.uniform(5, 10, n8)]
k_ang = [mp.mpf(float(v)) for v in rng.uniform(1, 2, n8)]


def ring_internal(x):
    d = [[x[3 * ((i + 1) % n8) + c] - x[3 * i + c] for c in range(3)]
         for i in range(n8)]
    ln = [mp.sqrt(sum(v * v for v in row)) for row in d]
    an = [mp.acos(-sum(p * q for p, q in zip(d[i - 1], d[i]))
                  / (ln[i - 1] * ln[i])) for i in range(n8)]
    return ln, an


len0, ang0 = ring_internal(x0)


def energy(x):
    ln, an = ring_internal(x)
    return (sum(k * (a - b) ** 2 for k, a, b in zip(k_len, ln, len0))
            + sum(k * (a - b) ** 2 for k, a, b in zip(k_ang, an, ang0))) / 2


h = mp.mpf(10) ** -18


def displaced(i, si, j, sj):
    x = list(x0)
    x[i] += si * h
    x[j] += sj * h
    return energy(x)


hess = np.zeros((3 * n8, 3 * n8))
for i in range(3 * n8):
    for j in range(i + 1):
        value = (displaced(i, 1, j, 1) - displaced(i, 1, j, -1)
                 - displaced(i, -1, j, 1) + displaced(i, -1, j, -1))
        hess[i, j] = hess[j, i] = float(value / (4 * h * h))
mass = np.repeat(rng.uniform(1, 3, n8), 3)
eig = np.linalg.eigvalsh(hess / np.sqrt(np.outer(mass, mass)))
eig = eig / eig[-1]
zero_modes = int((np.abs(eig) < 1e-12).sum())
assert zero_modes == 8 and eig.min() > -1e-12
print(f"Eight-ring Hessian: zero-frequency modes={zero_modes}, "
      f"lowest nonzero squared frequency / highest={eig[zero_modes]:.2e}")

# Bridges of 4, 5 and 6 atoms.
n_bridges = 20
for length in (4, 5, 6):
    n, bonds = bridged(n_bridges, length)
    res = analyse(n, bonds)
    assert res[3] == 6 + (n_bridges if length == 6 else 0)
    assert res[4] == (n_bridges if length == 4 else 0)
    show(f"{n_bridges} bridges of {length}", n, res)
    if length == 5:
        assert abs(res[0] - (2.4 - 2.4 / n)) < 1e-12
        iso_n, iso_bonds = n, bonds
n, bonds = add_ends(iso_n, iso_bonds, range(30))
res = analyse(n, bonds)
assert res[3] == 6 and res[4] == 0
assert abs(res[0] - (2.4 - 0.4 * res[1] - 2.4 / n)) < 1e-12
show("Isostatic network + 30 end atoms", n, res)

# Networks with the coordination numbers of silicon-based dielectrics.
# F and R also depend on how the atoms are linked, not only on composition.
cube = [(i, i ^ b) for i in range(8) for b in (1, 2, 4) if i < i ^ b]
n, bonds = put_oxygen(8, cube)
res = analyse(n, bonds)
assert abs(res[0] - 2.4) < 1e-12 and res[3] == 6 and res[4] == 6
show("Si8O12 cage skeleton", n, res)

n_si = 40
n_skel, skel = put_oxygen(n_si, random_links(n_si, 3))
res = analyse(n_skel, skel)
assert abs(res[0] - 2.4) < 1e-12 and res[3] == 6 and res[4] == 6
show("SiO1.5 skeleton", n_skel, res)

n, bonds = add_ends(n_skel, skel, range(n_si))
res = analyse(n, bonds)
assert res[3] == 6 and res[4] == 6
show("HSiO1.5", n, res)

carbons = range(n_skel, n_skel + n_si)
n, bonds = add_ends(n, bonds, [c for c in carbons for _ in range(3)])
res = analyse(n, bonds)
assert res[3] == 6 + n_si and res[4] == 6
show("CH3SiO1.5", n, res)

res = analyse(n_skel, skel, range(n_si, n_skel))
assert res[3] == 6 * n_si - 3 * (n_skel - n_si) and res[4] == 0
show("SiO1.5 skeleton, O angles free", n_skel, res)

n_si4 = 30
n, bonds = put_oxygen(n_si4, random_links(n_si4, 4))
res = analyse(n, bonds)
assert abs(res[0] - 8 / 3) < 1e-12 and res[3] == 6
assert res[4] == 2 * n // 3 + 6
show("SiO2", n, res)
res = analyse(n, bonds, range(n_si4, n))
assert res[2] == 3 * n and res[3] >= 6
show("SiO2, O angles free", n, res)

print(f"Smallest singular value kept / largest: {min(kept_min):.1e}")
print(f"Largest singular value taken as zero / largest: "
      f"{max(dropped_max):.1e}")
print("all tests passed")
```

Output:

```
Counts are pure numbers; F includes 6 rigid motions
One atom r=1: all angles=0 independent=0 constraints per atom=0.5
One atom r=2: all angles=1 independent=1 constraints per atom=2.0
One atom r=3: all angles=3 independent=3 constraints per atom=4.5
One atom r=4: all angles=6 independent=5 constraints per atom=7.0
One atom r=5: all angles=10 independent=7 constraints per atom=9.5
One atom r=6: all angles=15 independent=9 constraints per atom=12.0
Planar threefold atom: independent angles=2
Mixture of r=2 and r=3: fraction of r=3 is 0.4000, balance at <r>=2.4000
Mixture of r=2 and r=4: fraction of r=4 is 0.2000, balance at <r>=2.4000
Mixture of r=2 and r=6: fraction of r=6 is 0.1000, balance at <r>=2.4000
Ring n=3: Nc=6 F=6 R=3
Ring n=4: Nc=8 F=6 R=2
Ring n=5: Nc=10 F=6 R=1
Ring n=6: Nc=12 F=6 R=0
Ring n=7: Nc=14 F=7 R=0
Ring n=8: Nc=16 F=8 R=0
Ring n=9: Nc=18 F=9 R=0
Eight-ring Hessian: zero-frequency modes=8, lowest nonzero squared frequency / highest=1.29e-03
20 bridges of 4: N=86 <r>=2.4651 n1=0.0000 Nc=272 Nc/N=3.1628 F=6 R=20
20 bridges of 5: N=106 <r>=2.3774 n1=0.0000 Nc=312 Nc/N=2.9434 F=6 R=0
20 bridges of 6: N=126 <r>=2.3175 n1=0.0000 Nc=352 Nc/N=2.7937 F=26 R=0
Isostatic network + 30 end atoms: N=136 <r>=2.2941 n1=0.2206 Nc=402 Nc/N=2.9559 F=6 R=0
Si8O12 cage skeleton: N=20 <r>=2.4000 n1=0.0000 Nc=60 Nc/N=3.0000 F=6 R=6
SiO1.5 skeleton: N=100 <r>=2.4000 n1=0.0000 Nc=300 Nc/N=3.0000 F=6 R=6
HSiO1.5: N=140 <r>=2.2857 n1=0.2857 Nc=420 Nc/N=3.0000 F=6 R=6
CH3SiO1.5: N=260 <r>=2.1538 n1=0.4615 Nc=740 Nc/N=2.8462 F=46 R=6
SiO1.5 skeleton, O angles free: N=100 <r>=2.4000 n1=0.0000 Nc=240 Nc/N=2.4000 F=60 R=0
SiO2: N=90 <r>=2.6667 n1=0.0000 Nc=330 Nc/N=3.6667 F=6 R=66
SiO2, O angles free: N=90 <r>=2.6667 n1=0.0000 Nc=270 Nc/N=3.0000 F=6 R=6
Smallest singular value kept / largest: 5.0e-07
Largest singular value taken as zero / largest: 3.2e-16
all tests passed
```
